# Allowed leakage current of a 10 fF DRAM cell

## Problem

A DRAM cell stores a bit as charge on a capacitor of capacitance $C=10$ fF. After writing, the access transistor is switched off and the storage electrode is left isolated until the next refresh, $t=64$ ms later. During that time the capacitor voltage may fall by at most $\Delta V=0.1$ V.

(a) What leakage current can the cell tolerate, and how many electrons does this represent?

(b) The leakage current usually changes as the capacitor discharges. Suppose that the capacitor starts at $V_0=0.5$ V. What initial current is allowed if the leakage is ohmic, if it falls steeply with voltage, or if it grows during the discharge?

(c) The capacitor has a dielectric film of relative permittivity $\kappa=40$ and thickness $d=5$ nm. What current density and what resistivity does the budget imply for the film?

The values are round model parameters and do not describe a particular material. SI units are used, since atomic units are unnatural for a circuit.

## Solution

### (a) The charge budget

Let $V$ be the potential of the storage electrode minus that of the counter-electrode, and take the stored state with $V>0$. The counter-electrode is held at a fixed potential, so a fall in the potential of the storage electrode is an equal fall in $V$. For the opposite stored state, the same argument applies with the signs of voltage, charge and current reversed.

The charge on the storage electrode is $Q=CV$, with $C$ taken as independent of voltage and time. Let $I$ be the net current that leaves this electrode by all leakage paths together: through the dielectric, through the switched-off transistor and through the junction to the substrate. A positive $I$ lowers the charge, so

$$
\frac{dQ}{dt'}=-I,
\qquad\text{hence}\qquad
C\frac{dV}{dt'}=-I .
$$

Here $t'$ is the running time, and $t$ is the length of the refresh interval. Integrating from $t'=0$ to $t'=t$ gives

$$
C\,[V(t)-V(0)]=-\int_0^t I\,dt' .
$$

The voltage loss is $V(0)-V(t)$. Multiplying by $-1$ therefore gives

$$
C\,[V(0)-V(t)]=\int_0^t I\,dt' .
$$

The mean current is defined by $\bar I=(1/t)\int_0^t I\,dt'$, so the right-hand side is $\bar I t$. The requirement $V(0)-V(t)\le\Delta V$ becomes $\bar I t\le C\Delta V$, or

$$
\boxed{\;\bar I\le I_{\max}=\frac{C\,\Delta V}{t}\;}
$$

No leakage law was used. The current may depend on voltage, temperature or time, and the condition on its mean stays the same. If $I\ge0$ throughout, the loss is largest at the end of the interval, so the condition there also covers all earlier times.

The permitted charge loss is

$$
C\Delta V=(10\times10^{-15}\ \text{F})(0.1\ \text{V})
=1.0\times10^{-15}\ \text{C},
$$

and division by the refresh interval gives

$$
I_{\max}=\frac{1.0\times10^{-15}\ \text{C}}{64\times10^{-3}\ \text{s}}
=15.6\times10^{-15}\ \text{A}.
$$

The cell can tolerate a mean leakage of about **16 fA**.

To express this in electrons, divide the lost charge by the elementary charge $e=1.602\times10^{-19}$ C:

$$
N=\frac{C\Delta V}{e}\approx 6.24\times10^3 .
$$

The corresponding rate is $I_{\max}/e\approx9.75\times10^4$ electrons per second. The mean time between electrons is its inverse,

$$
\frac{e}{I_{\max}}=\frac{t}{N}\approx10\ \mu\text{s}.
$$

This is an average spacing and does not mean that the electrons leave at regular times. Since $N$ is in the thousands, one electron changes the voltage by a very small part of the permitted loss, and treating the charge as continuous is adequate for this estimate.

The formula also shows how the budget scales. Doubling the refresh interval halves the permitted current. Halving the capacitance does the same, because each lost electron then changes the voltage twice as much.

### (b) What the initial current tells us

The bound restricts a time average, whereas a leakage measurement may give the current at the initial voltage $V_0$. The two agree if the current is constant. Otherwise the leakage law matters.

Suppose first that $I\ge0$ and that $I$ does not increase as $V$ falls. Then the current at every later time is at most the initial current $I_0$, and

$$
\int_0^t I\,dt'\le I_0t .
$$

If $I_0\le I_{\max}$, the lost charge is at most $I_{\max}t=C\Delta V$, and the cell passes. This condition is sufficient. It is not necessary, because a falling current may start above $I_{\max}$ and still have a permitted mean. The following laws show by how much.

**Ohmic leakage.** Let $I=V/R$ with a constant resistance $R$. The discharge equation is

$$
C\frac{dV}{dt'}=-\frac{V}{R},
\qquad\text{or}\qquad
\frac{dV}{V}=-\frac{dt'}{RC}.
$$

Integration from $V_0$ at time zero to $V(t)$ gives $\ln[V(t)/V_0]=-t/(RC)$, so

$$
V(t)=V_0e^{-t/(RC)} .
$$

At the limit of the budget, $V(t)=V_0-\Delta V$. Inserting this and changing the sign of the logarithm by inverting its argument gives

$$
\frac{t}{RC}=\ln\frac{V_0}{V_0-\Delta V},
\qquad
R_{\min}=\frac{t}{C\ln[V_0/(V_0-\Delta V)]}.
$$

For the example the logarithm is $\ln(0.5/0.4)=0.2231$. Therefore

$$
R_{\min}=\frac{0.064\ \text{s}}{(10^{-14}\ \text{F})(0.2231)}
\approx2.87\times10^{13}\ \Omega .
$$

The permitted initial current is $V_0/R_{\min}=17.43$ fA. At the end the voltage is $0.4$ V, and the current has fallen in the same proportion, to $13.95$ fA. The initial value exceeds $I_{\max}$ by about 12% of $I_{\max}$.

The size of this excess follows from a series. With $x=\Delta V/V_0$,

$$
\frac{V_0/R_{\min}}{I_{\max}}
=\frac{V_0}{\Delta V}\ln\frac{V_0}{V_0-\Delta V}
=\frac{-\ln(1-x)}{x}
=1+\frac{x}{2}+\frac{x^2}{3}+\cdots .
$$

For $x=0.2$ the first correction is 10%, and the next adds a little over 1%. When the permitted loss is a small fraction of $V_0$, the ratio tends to one and the constant-current estimate suffices.

**Steep leakage.** A current through a thin film can vary much faster than linearly with voltage. Over the narrow range from $V_0-\Delta V$ to $V_0$, such a variation may be represented by

$$
I=I_0\exp\!\left(\frac{V-V_0}{V_s}\right),
$$

where $V_s$ is the voltage change that alters the current by a factor $e^1$. This is a local description. It cannot hold down to $V=0$, where it would still give a current. Take $V_s=0.1$ V.

It is convenient to use the loss $u=V_0-V$, which starts at zero. Since $du/dt'=-dV/dt'$, the discharge equation becomes

$$
C\frac{du}{dt'}=I_0e^{-u/V_s},
\qquad\text{or}\qquad
e^{u/V_s}\,du=\frac{I_0}{C}\,dt'.
$$

Integrating the left side from $0$ to $u(t)$ and the right side from $0$ to $t$ gives

$$
V_s\left(e^{u(t)/V_s}-1\right)=\frac{I_0t}{C}.
$$

Setting $u(t)=\Delta V$ gives the largest permitted initial current:

$$
I_0=\frac{CV_s}{t}\left(e^{\Delta V/V_s}-1\right).
$$

In the example $V_s=\Delta V$, so the prefactor $CV_s/t$ equals $I_{\max}$, and

$$
I_0=(15.625\ \text{fA})(e^1-1)=26.85\ \text{fA}.
$$

The final current is smaller by the factor $e^{-1}$, which gives $9.88$ fA. The cell may thus begin well above 16 fA, because the current drops quickly once the voltage starts to fall. If $V_s\gg\Delta V$, the expansion $e^{\Delta V/V_s}-1\approx\Delta V/V_s$ returns $I_0\approx C\Delta V/t$, as it must for a nearly constant current.

**Rising leakage.** To see what can go wrong, consider a current that grows as the capacitor discharges:

$$
I=I_0\left(1+\frac{V_0-V}{V_0}\right)
=I_0\left(1+\frac{u}{V_0}\right).
$$

This law is a counterexample to the initial-current test, not a model of a particular leakage mechanism. The discharge equation, with the variables separated, is

$$
\frac{du}{1+u/V_0}=\frac{I_0}{C}\,dt' .
$$

The integral of the left side is $V_0\ln(1+u/V_0)$, which vanishes at $u=0$. Therefore

$$
V_0\ln\!\left(1+\frac{u(t)}{V_0}\right)=\frac{I_0t}{C}.
$$

At the limit $u(t)=\Delta V$,

$$
I_0=\frac{CV_0}{t}\ln\!\left(1+\frac{\Delta V}{V_0}\right)
=14.24\ \text{fA}.
$$

The current then rises by the factor $1+0.1/0.5=1.2$, to $17.09$ fA. Here the initial current must lie below $I_{\max}$.

We can also ask the reverse question: how much voltage is lost if each law starts at $I_0=I_{\max}=C\Delta V/t$? Then $I_0t/C=\Delta V$.

For the ohmic law, $R=V_0/I_{\max}$, so $t/(RC)=I_{\max}t/(CV_0)=\Delta V/V_0$. The three integrated equations give

$$
\begin{aligned}
u_{\text{ohmic}}&=V_0\left(1-e^{-\Delta V/V_0}\right),\\
u_{\text{steep}}&=V_s\ln\!\left(1+\frac{\Delta V}{V_s}\right),\\
u_{\text{rising}}&=V_0\left(e^{\Delta V/V_0}-1\right).
\end{aligned}
$$

The table collects the results. Its middle columns refer to a cell that uses its full budget, and its last column to a cell whose current starts at $I_{\max}$.

| Leakage law | Allowed initial current (fA) | Final current (fA) | Loss if started at $I_{\max}$ (V) |
|---|---:|---:|---:|
| Constant | 15.63 | 15.63 | 0.1000 |
| Ohmic | 17.43 | 13.95 | 0.0906 |
| Steep | 26.85 | 9.88 | 0.0693 |
| Rising | 14.24 | 17.09 | 0.1107 |

In each row the mean current of the cell that uses its full budget is the same, $I_{\max}$. The extra digits serve to compare the laws for the stated parameters. They do not imply that the leakage of a real cell can be predicted so closely.

The last column separates safe from unsafe use of the initial current. Both falling laws stay within 0.1 V. The rising law exceeds it, although its initial current equals the permitted mean. An initial current at or below $I_{\max}$ therefore guarantees a pass if one knows that the current will not grow during the interval. Without some such knowledge of the later current, it guarantees nothing. A change of temperature or of the bit-line potential can make the current depend on time as well as on $V$, and then the mean itself has to be examined.

### (c) What the dielectric film must achieve

For a film much thinner than the lateral size and the radius of curvature of its electrodes, the parallel-plate formula applies:

$$
C=\frac{\kappa\varepsilon_0A}{d}.
$$

Here $\varepsilon_0$ is the vacuum permittivity and $A$ is the unfolded electrode area, that is, the full area facing the film and not the footprint of the cell on the chip. Solving for the area gives

$$
A=\frac{Cd}{\kappa\varepsilon_0}
=\frac{(10^{-14}\ \text{F})(5\times10^{-9}\ \text{m})}
{40\,(8.854\times10^{-12}\ \text{F/m})}
\approx0.141\ \mu\text{m}^2 .
$$

Suppose for the moment that all leakage passes through the film. The largest mean current density is then

$$
J_{\max}=\frac{I_{\max}}{A}
=\frac{C\Delta V}{t}\,\frac{\kappa\varepsilon_0}{Cd}
=\frac{\kappa\varepsilon_0\Delta V}{d\,t}.
$$

The capacitance has cancelled, and the area does not appear. A larger electrode of the same film leaks more, but it also stores more charge in the same proportion. Since $1\ \mu\text{m}^2=10^{-8}\ \text{cm}^2$, the example gives

$$
J_{\max}=\frac{15.625\times10^{-15}\ \text{A}}
{0.1412\times10^{-8}\ \text{cm}^2}
\approx1.1\times10^{-5}\ \text{A/cm}^2 .
$$

For an ohmic film of resistivity $\rho$, the resistance is $R=\rho d/A$. Multiplying by the capacitance gives

$$
RC=\frac{\rho d}{A}\,\frac{\kappa\varepsilon_0A}{d}
=\rho\kappa\varepsilon_0 .
$$

Now the thickness cancels as well. Part (b) requires $RC\ge t/\ln[V_0/(V_0-\Delta V)]$, which is $0.2868$ s here. The smallest permitted resistivity is therefore

$$
\rho_{\min}=\frac{t}{\kappa\varepsilon_0\ln[V_0/(V_0-\Delta V)]}
\approx8.1\times10^8\ \Omega\,\text{m}.
$$

The independence of thickness belongs to the ohmic law with a fixed $\rho$. If the conductivity depends on the electric field, or if the electrodes control the current, changing $d$ can change the leakage in another way.

**What high permittivity changes.** The total budget $C\Delta V/t$ does not contain $\kappa$. At fixed capacitance and thickness, a larger $\kappa$ allows a smaller electrode, and the same total current then corresponds to a larger permitted current density.

A different comparison keeps both $C$ and $A$ fixed. The capacitance formula then gives $d=\kappa\varepsilon_0A/C$, so the film can be made thicker in proportion to $\kappa$. The permitted density $I_{\max}/A$ is unchanged, while the initial field becomes

$$
E_0=\frac{V_0}{d}=\frac{CV_0}{\kappa\varepsilon_0A}.
$$

It falls as $1/\kappa$. This helps to meet the budget if the leakage falls when the field is lowered and the film is made thicker, but permittivity alone does not guarantee a low current: a material with a large $\kappa$ may also conduct more readily.

## Where the estimate needs correction

**Several leakage paths.** The 16 fA belongs to the whole cell. If $\bar I_{\text{film}}$ is the mean current through the film and $\bar I_{\text{other}}$ the mean through the transistor and junction, then

$$
\bar I_{\text{film}}\le I_{\max}-\bar I_{\text{other}} .
$$

When the other paths also discharge the cell, the film must do better than the limits found in (c). If they take half the budget, the permitted mean current through the film is halved, and so is its permitted mean current density, whatever the leakage law. The values of $J_{\max}$ and $\rho_{\min}$ above are thus the most lenient requirements under this assumption, not design targets.

**Voltage-dependent capacitance.** If the stored charge is a nonlinear function $Q(V)$, the product $C\Delta V$ must be replaced by the actual difference in charge. Charge conservation then gives

$$
\bar I\le\frac{Q(V_0)-Q(V_0-\Delta V)}{t}.
$$

For $Q=CV$ this returns the earlier result. In general, the relevant capacitance is the average of $dQ/dV$ over the voltage range that is lost, which need not equal the ratio $Q(V_0)/V_0$.

**Slow polarization.** Some dielectrics continue to polarize after the cell has been isolated. Write the electrode charge as $Q=CV+Q_s$, where $C$ describes the fast response and $Q_s$ is the charge bound by the slow polarization. If $Q_s$ grows by $\Delta Q_s$ during the interval, the change in total charge is

$$
-\bar I t=-C\,[V(0)-V(t)]+\Delta Q_s .
$$

Solving for the voltage loss gives

$$
V(0)-V(t)=\frac{\bar I t+\Delta Q_s}{C}.
$$

The voltage can therefore fall even without leakage. To keep the loss within $\Delta V$, the mean current must satisfy $\bar I\le(C\Delta V-\Delta Q_s)/t$. A positive $\Delta Q_s$ reduces the leakage budget.

**Margins.** The calculation takes 0.1 V as the part of the signal reserved for leakage. Sensing errors and coupling noise need their own allowance. The condition must also hold for the leakiest cell that is to be used without repair or error correction, and at the highest operating temperature. A typical cell whose mean leakage is just below $I_{\max}$ would leave no room for such variations.
